# Two-electron emission from the negative-U Z1/2 centre in 4H-SiC

A model 4H-SiC Schottky diode contains $1.0\times10^{13}$ carbon vacancies per cm³. After a filling pulse its capacitance, calculated with an abrupt depletion edge, starts 0.658 % below the final value and recovers. Read as the signal of one-electron traps emptied in the same region, this step gives $2.02\times10^{13}$ cm⁻³, twice the density present. Each vacancy releases two electrons, at rates of 3.81 and 2049 s⁻¹, yet one exponential fits the calculated emission to within 0.09 % of its starting value. Where has the second emission gone?

## 1. The simplest case: a full centre that only emits

The vacancy has three charge states here: V²⁻, V⁻ and V⁰, holding two, one and no extra electrons. Let $N_2,N_1,N_0$ be their densities, with sum $N_T$. The emission rates are

$$\mathrm{V^{2-}}\xrightarrow{e_a}\mathrm{V^-}+e,\qquad \mathrm{V^-}\xrightarrow{e_b}\mathrm{V^0}+e .$$

Assume that all centres start as V²⁻ and that emitted electrons are swept away before recapture. Then

$$\dot N_2=-e_aN_2,\qquad \dot N_1=e_aN_2-e_bN_1,\qquad \dot N_0=e_bN_1 .$$

The first equation gives $N_2=N_Te^{-e_at}$. Insert it in the second and multiply by $e^{e_bt}$, which turns the terms in $N_1$ into a derivative:

$$\frac{d}{dt}\left(N_1e^{e_bt}\right)=e_aN_Te^{(e_b-e_a)t}.$$

Integrate from zero, where $N_1=0$, and multiply by $e^{-e_bt}$. With $r=e_a/e_b$,

$$\frac{N_1}{N_T}=\frac{e_a}{e_b-e_a}\left(e^{-e_at}-e^{-e_bt}\right)=\frac{r}{1-r}\left(e^{-e_at}-e^{-e_bt}\right).$$

The number of electrons held per vacancy is $m=(2N_2+N_1)/N_T$. Since $2+r/(1-r)=(2-r)/(1-r)$,

$$m(t)=\frac{2-r}{1-r}e^{-e_at}-\frac{r}{1-r}e^{-e_bt}. \tag{1}$$

At $t=0$ the coefficients add to $(2-2r)/(1-r)=2$, as they must.

**Limit: fast second emission.** For $r\ll1$ the amplitudes tend to 2 and 0. The centre waits about $1/e_a$ for its first emission, and the second follows almost at once. The second emission therefore contributes to the amplitude of the slow decay, although its own rate is hardly visible.

How good is the approximation $2e^{-e_at}$? By the definition of $m$, the difference is $N_1/N_T$, which cannot be negative. It is largest when $\dot N_1=0$, that is, when $e_aN_2=e_bN_1$. Setting the derivative of the explicit $N_1$ to zero gives $e_ae^{-e_at_*}=e_be^{-e_bt_*}$, so

$$t_*=\frac{\ln(e_b/e_a)}{e_b-e_a},\qquad e_at_*=\frac{r\ln(1/r)}{1-r}.$$

At this time $N_1=rN_2$, and hence

$$\frac{N_1(t_*)}{N_T}=r\,e^{-e_at_*}=r\,r^{r/(1-r)}=r^{1/(1-r)}. \tag{2}$$

For $r<1$ the exponent exceeds one, so the largest error is smaller than $r$ electrons.

In the example $r=3.808/2049=0.00186$. The two amplitudes are 2.00186 and −0.00186 electrons, and the largest error is 0.00184 electron. The small negative term is the delay between the two emissions: the signal begins with slope $-e_a$, half that of $2e^{-e_at}$, because V⁻ must first be formed. This delay is over after a few times $1/e_b$.

**Limit: slow second emission.** For $r\gg1$ both coefficients in (1) tend to $+1$. One electron leaves at rate $e_a$ and the other much later at rate $e_b$, giving two steps of equal size.

**Limit: equal rates.** As $e_b\to e_a=e$, the difference quotient in $N_1$ becomes $te^{-et}$. Thus $m=(2+et)e^{-et}$: the singular coefficients in (1) cancel, and the decay is not exponential.

There is one more special value. At $r=2$, equation (1) becomes $m=2e^{-e_bt}$ with no correction. A single exponential carrying two electrons is therefore possible without a fast second emission. Its origin appears once the rates are connected to the energy levels.

## 2. From energy levels to rates

Let $D_a$ and $D_b$ be the depths of the levels (−/2−) and (0/−) below the conduction-band edge $E_c$. The level energies are $E_a=E_c-D_a$ and $E_b=E_c-D_b$. The first electron costs $E_b$, the second $E_a$, so the effective repulsion is

$$U=E_a-E_b=D_b-D_a .$$

Negative $U$ means that the second electron is bound more deeply than the first. Lattice relaxation around the vacancy can supply more energy than the electrons' repulsion costs.

Take spin degeneracies 1, 2 and 1 for V⁰, V⁻ and V²⁻, and ignore further orbital or configurational degeneracy. At Fermi energy $F$ the relative equilibrium weights are

$$w_0=1,\quad w_1=2e^{(F-E_b)/kT},\quad w_2=e^{(2F-E_a-E_b)/kT}. \tag{3}$$

The free-electron density is $n=N_ce^{-(E_c-F)/kT}$ for a non-degenerate band with effective density of states $N_c$. Let $c_a$ be the coefficient for capture by V⁻, and $c_b$ that for capture by V⁰. In equilibrium each emission balances its own reverse capture:

$$e_aw_2=c_anw_1,\qquad e_bw_1=c_bnw_0 .$$

From (3), $w_1/w_2=2e^{(E_a-F)/kT}$ and $w_0/w_1=\tfrac12e^{(E_b-F)/kT}$. Multiplication by $n$ cancels $F$:

$$e_a=2c_aN_ce^{-D_a/kT},\qquad e_b=\tfrac12c_bN_ce^{-D_b/kT}. \tag{4}$$

Their ratio is

$$\frac{e_b}{e_a}=\frac{1}{r}=\frac{c_b}{4c_a}e^{-U/kT}. \tag{5}$$

Negative $U$ favours a fast second emission through the exponential, while the factor $1/4$ from spin works against it. The condition for the approximation in section 1 is thus $r\ll1$, and $U<0$ by itself does not guarantee it.

For the example at 300 K, $D_a=0.67$ eV and $D_b=0.50$ eV, hence $U=-0.17$ eV. The capture coefficient is $c=\sigma v$, where $v=\sqrt{3kT/m_*}=1.87\times10^7$ cm/s for an effective mass $m_*=0.39m_e$. The cross sections are $1\times10^{-15}$ cm² for V⁻ and $3\times10^{-15}$ cm² for V⁰, independent of temperature. Equation (5) gives

$$\frac{e_b}{e_a}=\frac34e^{0.17/0.02585}\approx538 .$$

With $N_c=1.83\times10^{19}$ cm⁻³, equation (4) gives the two rates quoted at the start. The corresponding lifetimes are 263 ms for V²⁻ and 0.49 ms for V⁻.

At this $U$, the ratio $c_b/c_a$ would have to fall from 3 to about $4/718=0.006$ to make the rates equal. A capture barrier could do this. If capture by V⁰ carries a factor $e^{-B_b/kT}$ and capture by V⁻ a factor $e^{-B_a/kT}$, the exponent in (5) becomes $(-U-B_b+B_a)/kT$. A barrier difference $B_b-B_a$ near 0.17 eV would remove the exponential advantage.

**Limit: two independent electrons.** Let $U=0$ and let each electron occupy one of two equivalent spin slots. V⁰ has two open slots and V⁻ has one, so $c_b=2c_a$. Equation (5) gives $e_b/e_a=1/2$, or $r=2$. This is the special case found above. V²⁻ has two electrons that can leave, and therefore emits twice as fast as V⁻. Each electron survives with probability $e^{-e_bt}$, and their sum is $2e^{-e_bt}$. A single-exponential transient alone thus does not prove negative $U$.

**Limit: reversed ordering.** Exchange the two depths, keeping the cross sections and temperature fixed. Now $U=+0.17$ eV, $e_a=2733$ s⁻¹ and $e_b=2.86$ s⁻¹. At 11.3 ms, the time $1/\sqrt{e_ae_b}$, the centre still holds 0.969 electron. The first has gone and the second has barely begun to leave. In this comparison, the sign of $U$ separates one two-electron step from two one-electron steps.

## 3. Incomplete filling reveals the second emission

Now let a fraction $f_2$ start as V²⁻ and a fraction $f_1$ as V⁻. The equations are linear, so the initial V⁻ population adds $f_1e^{-e_bt}$ to the earlier solution multiplied by $f_2$:

$$m(t)=f_2\frac{2-r}{1-r}e^{-e_at}+\left(f_1-\frac{f_2r}{1-r}\right)e^{-e_bt}. \tag{6}$$

The fast term is no longer small if the pulse leaves many centres as V⁻.

Suppose all centres are V⁰ before the pulse. At constant $n$, capture proceeds at rates $k_b=c_bn$ and $k_a=c_an$. Emission during a pulse of tens of nanoseconds is negligible. The fraction $f_0$ in V⁰ then obeys $\dot f_0=-k_bf_0$, while $\dot f_1=k_bf_0-k_af_1$. The integrating-factor calculation of section 1, with $k_b$ as first rate and $k_a$ as second, gives

$$f_0=e^{-k_bt_p},\qquad f_1=\frac{k_b}{k_a-k_b}\left(e^{-k_bt_p}-e^{-k_at_p}\right),$$

and $f_2=1-f_0-f_1$ after pulse length $t_p$.

Take $n=N_D-2N_T=0.98\times10^{15}$ cm⁻³, with the net density of ionized shallow donors $N_D=10^{15}$ cm⁻³. Holding $n$ at this value neglects the electrons not yet captured, which are at most about 2 % of $n$. Including them would shift the fractions below by up to 0.006. For an ideal rectangular 20 ns pulse, $k_bt_p=1.10$ and $k_at_p=0.367$. The fractions are $f_0=0.333$, $f_1=0.540$ and $f_2=0.127$. Equation (6) then has a slow amplitude of 0.254 electron and a fast one of 0.540 electron. The fast emission dominates the initial signal.

**Limit: long pulse.** In the neutral region, V²⁻ approaches equilibrium with its free electrons. The remaining fraction is, to leading order, $w_1/w_2=e_a/(c_an)=2.1\times10^{-7}$. Hence $f_2\to1$, $f_1\to0$, and the fast component retreats to the small negative term of (1).

## 4. From held electrons to capacitance

Measure $x$ from the metal contact and let the depletion region end abruptly at $W$. The field vanishes there, so its magnitude at $x$ is $\varepsilon^{-1}\int_x^W\rho(x')dx'$. Integrating the field over $x$ and exchanging the order of integration gives the voltage drop

$$V=\frac1\varepsilon\int_0^Wx\rho(x)\,dx. \tag{7}$$

Each held electron subtracts one elementary charge from the donor charge. The vacancies fall into three regions. For $x<x_1$ they remain V⁰ even during filling. Between $x_1$ and $x_2$ they are filled by the pulse and emptied afterwards. Between $x_2$ and $W$ they remain V²⁻. Thus $\rho/q$ is $N_D$, $N_D-mN_T$ and $N_D-2N_T$, respectively. Equation (7) becomes

$$\frac{2\varepsilon V}{q}=N_DW^2-mN_T(x_2^2-x_1^2)-2N_T(W^2-x_2^2).$$

Let $W_0$ be the final width, at $m=0$. Keep $V$, $x_1$ and $x_2$ fixed and subtract the final equation:

$$(N_D-2N_T)(W^2-W_0^2)=mN_T(x_2^2-x_1^2).$$

The measuring frequency is taken to be too high for the traps to respond. The capacitance per area is then $C=\varepsilon/W$, and with $G=(x_2^2-x_1^2)/W_0^2$,

$$\frac{C}{C_0}=\left[1+\frac{mN_TG}{N_D-2N_T}\right]^{-1/2}. \tag{8}$$

For $N_T\ll N_D$, the expansion $(1+u)^{-1/2}\approx1-u/2$ gives

$$\frac{\Delta C}{C_0}\approx-\frac{mN_TG}{2N_D}. \tag{9}$$

Held electrons reduce the positive space charge, so the depletion region must widen to support the same voltage. This explains the minus sign. Inserting $m(0)=2$ yields

$$N_T\approx\frac{N_D}{G}\left|\frac{\Delta C(0)}{C_0}\right|, \tag{10}$$

whereas $m(0)=1$ with the same $G$ would give twice this density. (A true one-electron trap 0.67 eV deep would have a slightly wider edge layer and $G=0.625$, or 0.620 if its spin degeneracy is counted; the reading would then be $2.1\times10^{13}$ cm⁻³.) To first order in $N_T/N_D$, the capacitance follows $m(t)$ and inherits its nearly single-exponential form.

**Where are the boundaries?** In equilibrium V²⁻ and V⁰ have equal weight when $w_2=w_0$, or $F=(E_a+E_b)/2$. The mean depth, 0.585 eV, therefore sets the boundary. There $w_1=2e^{U/2kT}=0.075$ relative to either main state, so V⁻ is 3.6 % of the population.

In the neutral material $E_c-F=kT\ln(N_c/n)=0.254$ eV. The mean level crosses $F$ where the bands have bent by $0.585-0.254=0.331$ eV. At distance $\lambda$ inside the depletion edge the bending is $q^2(N_D-2N_T)\lambda^2/2\varepsilon$. With relative permittivity 9.7, this gives $\lambda=0.601$ µm.

The built-in voltage is 1.5 V, the reverse bias 10 V and the filling bias 0 V; $kT/q$ is subtracted from each total drop to allow for the electron tail. The depletion widths are 3.518 µm under reverse bias and 1.266 µm during filling. Subtracting $\lambda$ gives $x_2=2.917$ µm and $x_1=0.665$ µm, hence

$$G=\frac{2.917^2-0.665^2}{3.518^2}=0.652 .$$

Equation (9) predicts a step of $-0.652$ %, while integration of the charge without linearization gives $-0.658$ %. Using the latter in (10) recovers $1.01\times10^{13}$ cm⁻³. The 1 % excess comes from the linearization. Setting $G=1$ would give $6.6\times10^{12}$ cm⁻³, 34 % below the density present: the edge correction matters as well as the electron count.

The third digit of these numbers belongs to the abrupt-edge model. The value of $\lambda$ above ignores the electron tail. Subtracting $kT$ from the 0.331 eV bending, as was done for the total drops, gives $\lambda=0.577$ µm. Solving Poisson's equation with Boltzmann free electrons confirms this and gives $x_1=0.689$ µm, $x_2=2.940$ µm, $G=0.660$ and a step of $-0.667$ %. Since $G$ and the step rise together, the two readings remain $1.01\times10^{13}$ and $2.02\times10^{13}$ cm⁻³.

The boundary $x_1$ assumes a pulse long enough for equilibrium there. At the crossing, filling and emptying have equal rates, both about $e_a$, as section 6 shows. The local relaxation time is therefore about $1/(2e_a)=0.13$ s, and the pulse must last several times as long to establish this $x_1$. A shorter pulse can fill the neutral region while leaving some of the electron tail unfilled, which reduces $G$.

**Limit: heavy trapping.** Equation (9) fails when $N_T$ is not small compared with $N_D$. At $N_T/N_D=0.1$, with $G$ held at 0.652, equation (8) gives $-7.3$ % and equation (9) gives $-6.5$ %. The capacitance is then a nonlinear function of $m$, so even an exponential $m(t)$ does not produce an exponential capacitance transient.

## 5. Which energy does the temperature dependence give?

For temperature-independent cross sections and level depths, $v\propto T^{1/2}$ and $N_c\propto T^{3/2}$. Equation (4) then has the form $e_a=KT^2e^{-D_a/kT}$, and

$$-\frac{d\ln(e_a/T^2)}{d(1/kT)}=D_a .$$

Single-exponential fits to the calculated emission at 290 and 310 K give 0.670 eV. This is the depth for the first emission, not the 0.585 eV mean level that fixes the equilibrium boundary. The transient is limited by the first step; equilibrium between V²⁻ and V⁰ compares the total energy of both steps. A capture barrier $B_a$ would raise the measured slope to $D_a+B_a$. A depth that shrinks linearly on heating also changes the reading, because the slope then gives the depth extrapolated to zero temperature. With a shift of $10^{-4}$ eV/K, a level 0.67 eV deep at 300 K would appear as 0.70 eV.

## 6. Putting recapture back

Electrons in the tail near $x_2$ can be recaptured. When V⁻ is rare and short-lived, set $\dot N_1\approx0$:

$$N_1\approx\frac{e_aN_2+c_bnN_0}{e_b+c_an}.$$

Substitution in $\dot N_2=-e_aN_2+c_anN_1$ gives

$$\dot N_2=-\frac{e_ae_b}{e_b+c_an}N_2+\frac{c_ac_bn^2}{e_b+c_an}N_0 . \tag{11}$$

If the small $N_1$ is neglected in the total $N_T$, the approach to equilibrium has a rate equal to the sum of the two coefficients. At the crossing $N_2=N_0$ in equilibrium, so the coefficients are equal. Detailed balance gives $c_an=e_aw_2/w_1=3.81/0.075\approx51$ s⁻¹, far below $e_b$. Each coefficient is thus about $0.98e_a$, and their sum is $1.95e_a$. The full three-state equations, which keep $N_1$ in the total, give a local relaxation rate of $1.89e_a$, still close to $2e_a$.

**Limit: deep in the depletion region.** As $n\to0$, the first coefficient tends to $e_a$ and the second to zero, which restores simple emission. The faster region near $x_2$ is thin. Solving the three-state equations across the whole tail, with $W$ fixed and all vacancies beyond $x_1$ initially V²⁻, changes the amplitude by 0.04 % and raises the fitted rate by about 0.6 %.

The fits in this notebook are unweighted and cover times from zero to $5/e_a$. Their largest residuals, relative to the initial signal, are 0.09 % for sequential emission alone and about 0.2 % with the tail included (0.16 % on the coarser time grid used for the printed value). In this diode, the two effects together still leave the emission close to a single exponential.

## 7. The model beside a real diode

The parameters are rough typical values for the electron trap called Z1/2, which is assigned to the carbon vacancy, in lightly doped n-type epitaxial 4H-SiC; the vacancy density is towards the high side for good as-grown layers. The cross sections are less certain than the level depths, and they affect $r$ directly. The assumption most clearly broken in the real crystal is that all vacancies are equivalent: 4H-SiC has hexagonal and cubic carbon sites. For equal populations and equal prefactors, an assumed 0.02 eV difference in $D_a$ makes their rates differ by a factor of 2.17. The largest residual from one exponential then rises to nearly 4 %, some forty times that of sequential emission at one site. The single-exponential result therefore belongs to each site; a combined signal may need two exponentials, each still carrying two electrons per vacancy.

The effect of the electric field is less certain. After either emission the remaining centre is negative or neutral, so there is no long-range Coulomb attraction whose barrier the field could lower. Tunnelling can still help an electron that is thermally raised to an energy $E$ below the band edge. The gain exponent, with field $\mathcal E$ and tunnelling mass $m_t$, is

$$\frac{E}{kT}-\frac{4\sqrt{2m_t}E^{3/2}}{3\hbar q\mathcal E}.$$

Its maximum is at $\sqrt E=\hbar q\mathcal E/(2\sqrt{2m_t}kT)$, where it equals $E/3kT=\hbar^2q^2\mathcal E^2/[24m_t(kT)^3]$. With $m_t=0.33m_e$ and the contact field of 0.065 MV/cm, this exponent gives a rate increase of about 2 %, as does the thermally weighted local density of band states in a uniform field. At so small an exponent, however, the peak does not represent all energies: integrating the same tunnelling factor over $E/kT$, as some device models do, gives an increase of about 70 %. The size of the effect thus depends on the emission model, and measuring the rate at several biases is the safer test. The field is weaker throughout the emitting region.

Incomplete donor ionization is also small: a donor 0.12 eV deep would be 1.1 % neutral in the undepleted material. The ratio $n/N_c=5\times10^{-5}$ justifies non-degenerate statistics. The numerical output gives the remaining digits.

## Table of computed values

```
Temperature: 300 K
Depths D_a, D_b, mean: 0.670, 0.500, 0.585 eV
U: -0.17 eV
Cross sections V-, V0: 1.0e-15, 3.0e-15 cm2
DOS mass per valley, valleys: 0.39 m_e, 3
N_c, thermal speed: 1.834e+19 cm^-3, 1.870e+07 cm/s
e_a (V2- to V-): 3.808 1/s
e_b (V- to V0): 2049 1/s
r = e_a/e_b: 0.001858
Lifetimes 1/e_a, 1/e_b: 262.6, 0.488 ms
Exact amplitudes: 2.00186, -0.00186 electrons
Largest excess over 2exp(-e_a t): 0.001836 electrons
Single fit amplitude: 2.00177 electrons
Single fit rate / e_a: 0.99995
Single fit max residual: 0.0885 % of start
Activation energy from fits at 290, 310 K: 0.6700 eV
V- fraction at V2-/V0 crossing: 0.03599
Swapped levels: e_a: 2733 1/s
Swapped levels: e_b: 2.856 1/s
Swapped levels: held at 11.32 ms: 0.9692 electrons
Short pulse: 20 ns
Short pulse V2-, V-, V0: 0.1268, 0.5402, 0.3330
Short pulse slow, fast: 0.2539, 0.5400 electrons
Long pulse fraction not V2-: 2.08e-07
N_D, N_T: 1.0e+15, 1.0e+13 cm^-3
Built-in voltage, reverse bias: 1.5, 10.0 V
Relative permittivity: 9.7
Depletion width at 0 V, reverse: 1.266, 3.518 um
Edge layer, x1, x2: 0.601, 0.665, 2.917 um
G: 0.6516
Final capacitance per area: 2.441 nF/cm2
Delta C/C, Poisson: -0.6583 %
Delta C/C, linear formula: -0.6516 %
Delta C/C with one electron held: -0.3308 %
N_T from two-electron reading: 1.0103e+13 cm^-3
N_T from one-electron reading: 2.0207e+13 cm^-3
N_T two-electron, G set to 1: 6.5834e+12 cm^-3
Edge recapture: amplitude factor 1.0004
Edge recapture: fitted rate / e_a 1.0065
Edge recapture: max residual: 0.156 % of start
Assumed site split: 0.02 eV, rate ratio 2.168
Site split: max residual: 3.65 % of start
Field at contact: 0.0654 MV/cm
Tunnelling rate increase, estimate: 2.4 %
Neutral donors at depth 0.12 eV: 1.10 %
Degeneracy measure n/N_c: 5.34e-05
```
